Perpendicular strain of a biaxially stretched c-plane GaN film

**Problem**

A GaN film 20 nm thick lies on a thick substrate with its c axis along the surface normal z. The substrate stretches it equally along the two in-plane directions x and y, so that

ε_xx = ε_yy = ε = +1.00 %, ε_xy = 0.

The top surface is free. Strains are fractional length changes from the relaxed GaN lattice at the same temperature, positive for extension. The strain is uniform through the film.

The stiffnesses at fixed electric field are C13 = 106 GPa and C33 = 398 GPa. Where more data are needed, use these rough typical values for GaN:

- C11 = 390 GPa, C12 = 145 GPa, C44 = 105 GPa
- relaxed lattice parameters a0 = 0.3189 nm, c0 = 0.5185 nm
- piezoelectric constants e31 = −0.4 C/m², e33 = 0.7 C/m²
- relative permittivity 10, band gap 3.4 eV

(a) Derive the perpendicular strain ε_zz in linear elasticity and evaluate it, taking any piezoelectric field as screened.

(b) Find the in-plane stress and the stored elastic energy per volume.

(c) By how much does the 0002 diffraction peak move, for an X-ray wavelength λ = 0.15406 nm? Compare the shift with the width that the finite thickness gives the peak.

(d) How does ε_zz change if the piezoelectric field is not screened at all?

(e) How far can the answer to (a) be trusted for a real film?

**Solution**

**(a) The perpendicular strain**

The substrate fixes the in-plane strains, but nothing holds the film along z. A free surface carries no force, so the three stress components acting on it vanish:

σ_zz = σ_xz = σ_yz = 0.

In a uniformly strained film these stresses are the same at every depth, so they vanish throughout it.

Next we need Hooke's law for a crystal with a sixfold axis along z. Such a crystal is unchanged by a half turn about z. The half turn reverses the signs of ε_xz, ε_yz, σ_xz and σ_yz and leaves the other components alone, so the two groups cannot be coupled. The sixfold symmetry also makes x and y equivalent in their effect on σ_zz. It gives the xz and yz shears the same stiffness and leaves no coupling between them. Therefore

σ_zz = C13 (ε_xx + ε_yy) + C33 ε_zz,

σ_xz = 2 C44 ε_xz,

σ_yz = 2 C44 ε_yz.

The factors 2 appear because ε_xz and ε_yz are tensor shear strains, half the engineering shear angles. Since C44 is positive, zero shear stress requires ε_xz = ε_yz = 0. The remaining condition is

0 = C13 (ε_xx + ε_yy) + C33 ε_zz,

and hence

ε_zz = −(C13/C33)(ε_xx + ε_yy).

With both in-plane strains equal to ε,

ε_zz = −2 (C13/C33) ε.

The numbers give

ε_zz = −2 × (106/398) × 1.00 % = −0.5327 % ≈ −0.53 %.

The minus sign means that the film becomes thinner. Under 1 % in-plane compression the same linear formula gives +0.53 %.

The factor 2 counts the two stretched directions. If the film were stretched along x alone, with ε_yy held at zero, the result would be half as large, −0.27 %. C11, C12 and C44 do not enter, and neither does the orientation of the crystal about its c axis.

Three other cases help to read the formula. If C13 were zero, in-plane stretching would produce no stress along z and the thickness would not change. For an isotropic material with Young's modulus Y and Poisson ratio ν, an equal in-plane stress σ gives

ε = (σ − νσ)/Y, ε_zz = −2νσ/Y,

so that ε_zz = −2νε/(1 − ν). This plays the part of −2(C13/C33)ε.

The third case is a GaN film whose c axis lies in the plane. Call the surface normal the crystal x direction and stretch the film by ε along y and along c. The zero normal stress is now

0 = C11 ε_xx + C12 ε + C13 ε,

which gives

ε_xx = −[(C12 + C13)/C11] ε = −(251/390) × 1.00 % = −0.64 %.

The formula with C13/C33 thus belongs to the c-plane orientation and cannot be carried over to this one.

The film does not keep its volume. To first order the fractional volume change is

2ε + ε_zz = 2.00 % − 0.533 % = 1.47 %.

**(b) Stress and stored energy**

The stress along z is zero, but the in-plane stress is not:

σ_xx = C11 ε + C12 ε + C13 ε_zz.

Inserting ε_zz = −2(C13/C33)ε gives

σ_xx = M ε, M = C11 + C12 − 2 C13²/C33.

Numerically,

M = 390 + 145 − 2 × 106²/398 = 478.5 GPa,

σ_xx = 478.5 GPa × 0.0100 = 4.79 GPa.

By symmetry σ_yy has the same value.

The energy per volume provides a second derivation of part (a). For equal in-plane strains, and with the out-of-plane shears kept as unknowns, it is

u = (C11 + C12) ε² + 2 C13 ε ε_zz + ½ C33 ε_zz² + 2 C44 (ε_xz² + ε_yz²).

Completing the square in ε_zz gives

u = M ε² + ½ C33 [ε_zz + 2(C13/C33) ε]² + 2 C44 (ε_xz² + ε_yz²).

The subtraction inside M comes from the square, whose last term is ½ C33 × 4(C13/C33)² ε² = 2(C13²/C33) ε². At fixed ε, the energy is lowest when the bracket and both shears vanish. This is the result of part (a) again: the film takes the thickness that costs least energy. What remains is

u = M ε² = 478.5 GPa × (0.0100)² = 47.9 MJ/m³.

**(c) The diffraction peak**

The strained lattice parameters are

a = a0 (1 + ε) = 0.3189 nm × 1.0100 = 0.3221 nm,

c = c0 (1 + ε_zz) = 0.5185 nm × (1 − 0.005327) = 0.5157 nm.

The 0002 planes are parallel to the surface and have spacing c/2. Bragg's law, λ = 2(c/2) sin θ, becomes

λ = c sin θ.

For the relaxed lattice sin θ0 = 0.15406/0.5185, so 2θ0 = 34.570°. For the strained lattice the same equation gives 2θ1 = 34.761°. The peak moves up by

Δ(2θ) = 0.191°.

For small strains the shift follows from differentiating Bragg's law at fixed wavelength:

0 = sin θ dc + c cos θ dθ, so dθ = −tan θ (dc/c).

Since dc/c = ε_zz,

Δ(2θ) ≈ −2 tan θ0 ε_zz,

in radians. This gives 0.190°. It is slightly below the full result mainly because Bragg's law contains 1/c, and 1/(1 + ε_zz) differs from 1 − ε_zz at second order; the curvature of the arcsine supplies the remaining 5 % or so of the gap.

To find the width, treat the film as N identical layers with spacing d = c/2. Waves from neighbouring layers differ in phase by

φ = 4π d sin θ/λ.

Summing the N waves gives the intensity

I ∝ sin²(Nφ/2)/sin²(φ/2).

The peak lies at φ = 2π, which is Bragg's law. Write φ = 2π + δ. Near the peak, with N large,

I/I_max ≈ [sin(Nδ/2)/(Nδ/2)]².

This equals one half at Nδ/2 = ±1.392, so the full width in phase is 4 × 1.392/N = 5.57/N. A small change of angle changes the phase by dφ = (4π d cos θ/λ) dθ. Solving for dθ and doubling it to obtain the width in 2θ gives

w = 2 × (5.57/N) × λ/(4π d cos θ) = 0.886 λ/(N d cos θ).

A thickness of 20 nm corresponds to N = 78 layers to the nearest whole number, and then w = 0.407°. Adding the 78 waves numerically gives the same width and puts the peak at 34.761°.

The peak is therefore about twice as wide as its shift. In this model the uniform strain sets the position, while the finite thickness sets nearly all of the width, so the width must not be read as a spread of strain. The shift can still be measured if the centre of the peak is located to a small fraction of its width. The layer sum leaves out instrumental broadening, defects and interference with waves from the substrate.

The 0002 peak gives c alone. Testing the ratio ε_zz/ε also requires a, from a reflection whose planes are not parallel to the surface. The relaxed reference matters too: an error of 0.0001 nm in c0 changes the inferred ε_zz by about 0.02 % strain.

**(d) An unscreened piezoelectric field**

GaN is piezoelectric, so the strain changes its polarization along c. In part (a) mobile or surface charge was assumed to cancel the resulting field. The opposite limit has no such charge, and the strain then leaves the electric displacement along z unchanged. Let F be the strain-induced change of the field along z and κ the permittivity at fixed strain. The two conditions are

0 = 2 C13 ε + C33 ε_zz − e33 F (no stress along z),

0 = 2 e31 ε + e33 ε_zz + κ F (no change of displacement).

The second equation gives

F = −(2 e31 ε + e33 ε_zz)/κ.

Inserting this into the first and collecting terms gives

0 = 2 (C13 + e31 e33/κ) ε + (C33 + e33²/κ) ε_zz.

The form is that of part (a) with altered stiffnesses. Because e31 and e33 have opposite signs, C13 falls to 102.8 GPa, while C33 rises to 403.5 GPa. Both changes reduce the thinning:

ε_zz = −2 × (102.8/403.5) × 1.00 % = −0.51 %.

The field is about 1.3 MV/cm, which gives 2.6 V across 20 nm. If this voltage exceeded the band gap divided by the electron charge, 3.4 V, the bands would bend far enough for electrons to pass from the valence band on one side of the film to the conduction band on the other, and that charge would partly screen the field. At 20 nm the strain-induced voltage alone does not rule out the unscreened limit. At the same field it would reach 3.4 V near 26 nm. The estimate omits the spontaneous polarization, doping and charge at the surface and interface. The spontaneous polarization of GaN can be larger than the strain-induced part, and depending on the substrate and the interface charge it can raise the voltage well above 3.4 V. The estimate therefore does not decide how well a particular film is screened.

**(e) How far the answer can be trusted**

The value −0.53 % follows from linear elasticity and the stated stiffnesses. The main uncertainties for this film can be sized one at a time, with ε held at 1 %.

*Changing stiffness.* At several GPa of stress the stiffnesses are no longer constant. As a rough guess, let C11, C12, C13 and C33 each change by 4 GPa per GPa of mean pressure. The mean pressure is

p = −(σ_xx + σ_yy + σ_zz)/3 = −2σ_xx/3,

or about −3.2 GPa at full strain. Halfway through the loading it is about −1.6 GPa, so C13 ≈ 99.6 GPa and C33 ≈ 391.6 GPa, and their ratio gives ε_zz ≈ −0.51 %. Following the stiffnesses through the whole loading gives the same rounded value. The true stress is not hydrostatic, and the stiffnesses need not all change equally, so this is only an order of magnitude and not a corrected prediction. A proper value requires the third-order elastic constants.

*Input data.* Raising C13 by 5 GPa makes ε_zz more negative by 0.025 % strain, about as large a change as the unscreened field causes in part (d).

*Smaller effects.* Applying the linear law to finite (Green) strains, η = ε + ε²/2, in place of fractional length changes shifts the result by −0.004 % strain. Tilting the c axis by 4° from the normal shifts the strain along the normal by −0.005 % strain. The strain along the tilted c axis, which is what the 0002 peak measures, shifts the other way, by +0.010 % strain. A 10 K error in the reference temperature, with a rough expansion coefficient of 3.2 × 10⁻⁶ per K, looks like 0.003 % strain along c. The reference a0 shifts too (roughly 5.6 × 10⁻⁶ per K), so a test of the relation between ε_zz and ε is off by about 0.006 % strain.

For this stretched film the unscreened field reduces the thinning, and so does the softening in the rough guess above. If their separate shifts are simply added, ε_zz is about −0.49 %, but the softening part is not established. Hydrostatic slopes need not describe a biaxial stress, the true shift could be close to zero, and within the guess itself the sign reverses if C33 changes with pressure more than C33/C13 = 3.75 times as fast as C13. The second digit of −0.53 % thus holds for the linear, screened model with the stated stiffnesses, but it is not secure for a real film.

One percent tension is itself far from typical of thick GaN layers on sapphire or silicon, whose residual strains are roughly a tenth of a percent. It is closer to the mismatch of a thin GaN layer grown coherently on relaxed InGaN with roughly a tenth of the gallium replaced by indium. The assumption most at risk is that the film keeps the full strain, since it may crack or form dislocations. A first crude scale comes from equating the stored energy per area, M ε² h, to the energy 2γ of two new surfaces, which is the balance for releasing all of the stored energy by peeling the film off the substrate. With a rough γ = 2 J/m²,

h = 2γ/(M ε²) ≈ 80 nm.

A stretched film more readily forms cracks that run through its thickness, and these relieve stress over a width of order h on both sides. For film and substrate of similar stiffness, fracture mechanics gives an energy release of about 2.0 σ_xx² h/Ē per crack area, with a plane-strain modulus Ē of 330 to 360 GPa here. Setting this equal to 2γ gives h ≈ 30 nm, close to the film thickness. A rough isotropic estimate of the equilibrium thickness for misfit dislocations is about 10 nm or less, so a fully strained 20 nm film is likely to be metastable at best. These are orders of magnitude, and a thickness of 20 nm does not guarantee an intact film. If relaxation left only 0.1 % tension, the linear formula would give ε_zz = −0.053 %, ten times smaller. The in-plane strain should therefore be measured before the formula is used. The numerical output below lists many of these values with more digits.

Values computed for the example and the checks

```
In-plane strain: 1.00 %
C13, C33: 106, 398 GPa
C11, C12, C44 (rough): 390, 145, 105 GPa
Ratio C13/C33: 0.2663
Ratio 2*C13/C33: 0.5327
Perpendicular strain, formula: -0.5327 %
Perpendicular strain, full tensor: -0.5327 %
Perpendicular strain, energy minimum: -0.5327 %
Wrong value without factor 2: -0.2663 %
Control, c axis in plane: -0.6436 %
Volume strain: 1.467 %
Biaxial modulus M: 478.5 GPa
In-plane stress: 4.79 GPa
Stored energy density: 47.9 MJ/m3
Relaxed a0, c0 (rough): 0.3189, 0.5185 nm
Strained a, c: 0.3221, 0.5157 nm
X-ray wavelength: 0.15406 nm
0002 two-theta, relaxed: 34.570 deg
0002 two-theta, strained: 34.761 deg
Two-theta shift, Bragg law: 0.1910 deg
Two-theta shift, small strain: 0.1899 deg
Film thickness: 20 nm
Atomic bilayers in layer sum: 78
Layer-sum peak two-theta: 34.761 deg
Layer-sum peak full width: 0.407 deg
Width formula: 0.407 deg
Piezo e31, e33 (rough): -0.4, 0.7 C/m2
Relative permittivity (rough): 10
Unscreened C13, C33: 102.8, 403.5 GPa
Unscreened perpendicular strain: -0.5097 %
Unscreened field magnitude: 1.31 MV/cm
Unscreened voltage across film: 2.61 V
Band gap (rough): 3.4 eV
Assumed stiffness slope dC/dp: 4.0
Strain with rough nonlinearity: -0.5089 %
Change from finite geometry: -0.0041 % strain
Miscut angle: 4.0 deg
Change from miscut: -0.00490 % strain
Expansion coefficient (rough): 3.2e-06 1/K
Temperature error: 10 K
Apparent strain from it: 0.0032 %
Trial increase of C13: 5 GPa
Change from higher C13: -0.0251 % strain
Surface energy (rough): 2.0 J/m2
Cracking thickness scale: 84 nm
```
